# Largest single excitation of an electron gas by a slow ion: test program

```python
"""
Result under test: a heavy ion with speed v = beta*v_F in a zero-temperature
free-electron gas creates electron-hole pairs whose energy is each below
    W = 4*beta*(1+beta)*E_F      (0.0404 E_F at beta = 0.01),
in linear (Lindhard/RPA) response.  The bound is per pair, not for the total loss.

Symbols (atomic units inside the program: hbar = m_e = e = 1):
 kF  Fermi wave number = Fermi speed     EF  Fermi energy = kF^2/2
 v   ion speed                           q,w wave number and frequency transferred
 eps Lindhard dielectric function        S   mean energy loss per unit path
The example is a lead ion in fcc lead, treated as a free-electron metal.
Stopping numbers are for a unit point charge.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import differential_evolution
from scipy.special import spherical_jn, spherical_yn

pi = np.pi
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
hartree_eV = sc.physical_constants["Hartree energy in eV"][0]
speed_au = sc.physical_constants["atomic unit of velocity"][0]

# ---- inputs: rough typical values for fcc lead ----
lattice_nm = 0.495
electrons_per_atom = 4
ion_mass_u = 207.2
temperature_K = 300.0
beta = 0.01

density_nm3 = 4 * electrons_per_atom / lattice_nm**3
kF = (3 * pi**2 * density_nm3 * bohr_nm**3) ** (1 / 3)
EF = kF**2 / 2
v = beta * kF
M = ion_mass_u * sc.atomic_mass / sc.m_e


def pair_bound(b):
    """Upper limit of the pair energy, in hartree."""
    return 4 * b * (1 + b) * EF


W = pair_bound(beta)


# ---- Lindhard response in closed form ----
def disc_transform(a):
    log_part = np.log(np.abs((a + kF) / (a - kF)))
    return (kF**2 - a**2) * (log_part - 1j * pi * (np.abs(a) < kF)) + 2 * a * kF


def chi0(q, w):
    return (disc_transform(w / q - q / 2)
            - disc_transform(w / q + q / 2)) / (4 * pi**2 * q)


def eps(q, w):
    return 1 - 4 * pi * chi0(q, w) / q**2


def chi0_definition(q, w, eta):
    """Sum over occupied states, with a small imaginary frequency eta."""
    n = 400000
    k = -kF + 2 * kF * (np.arange(n) + 0.5) / n
    cost = q * k + q**2 / 2
    z = w + 1j * eta
    terms = (kF**2 - k**2) / (4 * pi**2) * (1 / (z - cost) - 1 / (z + cost))
    return terms.sum() * 2 * kF / n


for q_t, w_t in [(1.0, 0.005), (1.2, 0.5), (2.5, 0.01)]:
    direct = 2 * chi0_definition(q_t, w_t, 1e-3) - chi0_definition(q_t, w_t, 2e-3)
    assert abs(direct - chi0(q_t, w_t)) < 1e-3 * abs(direct)
# low-frequency absorption law
assert abs(eps(1.0, 0.005).imag / (2 * 0.005 / 1.0**3) - 1) < 1e-8


# ---- the bound against a search over all allowed collisions ----
def largest_pair_energy(b):
    speed = b * kF

    def objective(p):
        k, tk, tq, phi = p[0] * kF, p[1], p[2], p[3]
        cos_kq = np.cos(tk) * np.cos(tq) + np.sin(tk) * np.sin(tq) * np.cos(phi)
        # energy conservation fixes q; a negative q means the opposite direction
        q = 2 * (speed * np.cos(tq) - k * cos_kq)
        w = q * speed * np.cos(tq)
        missing = kF**2 - k**2 - 2 * w
        if missing >= 0:            # final state occupied: graded penalty
            return missing / EF
        return -w / EF

    box = [(0, 1), (0, 2 * pi), (-pi / 2, pi / 2), (0, pi)]
    found = differential_evolution(objective, box, seed=3, tol=1e-10,
                                   maxiter=600, popsize=25)
    return -found.fun * EF


searched = {b: largest_pair_energy(b) for b in (0.01, 0.1, 0.3)}
for b, value in searched.items():
    assert abs(value / pair_bound(b) - 1) < 1e-5, (b, value / EF)


# ---- head-on electron against a strong moving barrier (not perturbative) ----
barrier = 3.0


def electron_motion(t, y):
    s = y[0] - v * t
    return [y[1], 2 * barrier * s * np.exp(-s**2)]


path = solve_ivp(electron_motion, (0, 60 / kF), [20.0, -kF], max_step=0.5,
                 method="DOP853", rtol=1e-11, atol=1e-12)
barrier_gain = path.y[1, -1] ** 2 / 2 - EF
assert path.y[1, -1] > 0
assert abs(barrier_gain / W - 1) < 1e-5

# ---- no plasmon for the slow ion, plasmon for a fast one ----
q_grid = np.linspace(0.01, 4 * kF, 1501)[:, None]
u_grid = np.linspace(0.003, 1, 101)[None, :]
slow_min = eps(q_grid, q_grid * u_grid * v).real.min()
fast_min = eps(q_grid, q_grid * u_grid * 3 * kF).real.min()
assert slow_min > 1 and fast_min < 0

# ---- moments of the energy-loss spectrum ----
x_node, x_weight = np.polynomial.legendre.leggauss(200)


def loss_moment(power, w_min, speed):
    """Integral of w^power over quanta above w_min, per unit path."""
    total = 0.0
    cuts = [w_min / speed, 2 * (kF - speed), 2 * (kF + speed)]
    for lo, hi in zip(cuts, cuts[1:]):
        q = (lo + (hi - lo) * (x_node + 1) / 2)[:, None]
        span = q * speed - w_min
        w = w_min + span * (x_node[None, :] + 1) / 2
        e = eps(q, w)
        f = w**power * e.imag / np.abs(e) ** 2 / q
        total += np.sum(x_weight[:, None] * x_weight[None, :]
                        * f * span / 2) * (hi - lo) / 2
    return 2 * total / (pi * speed**2)


number = loss_moment(0, 0.0, v)
S = loss_moment(1, 0.0, v)
upper_half = loss_moment(0, 0.5 * W, v) / number
upper_tenth = loss_moment(0, 0.9 * W, v) / number
mean_quantum = S / number

# low-speed formulas
S_low = 4 * v / (3 * pi) * quad(lambda q: 1 / (q * eps(q, 0.0).real ** 2),
                                1e-4, 2 * kF * (1 - 1e-10), limit=200)[0]
number_low = 2 / pi * quad(lambda q: 1 / (q * eps(q, 0.0).real) ** 2,
                           1e-4, 2 * kF * (1 - 1e-10), limit=200)[0]
assert abs(S / S_low - 1) < 0.01
assert abs(number / number_low - 1) < 0.01
speed_ratio = loss_moment(1, 0.0, 2 * v) / S
assert abs(speed_ratio - 2) < 0.03

# ---- independent road: Pauli-allowed Born scattering in the ion frame ----
rng = np.random.default_rng(11)
samples = 1500000
k_low = kF - 2.2 * v          # deeper electrons cannot reach an empty state
k = rng.uniform(k_low, kF, samples)
ck = rng.uniform(-1, 1, samples)
cn = rng.uniform(-1, 1, samples)
phi = rng.uniform(0, 2 * pi, samples)
rel = np.sqrt(k**2 + v**2 - 2 * k * v * ck)
k_final_sq = v**2 + rel**2 + 2 * v * rel * cn
rel_z, rel_x = k * ck - v, k * np.sqrt(1 - ck**2)
dot = rel * (rel_z * cn + rel_x * np.sqrt(1 - cn**2) * np.cos(phi))
q_mc = np.sqrt(np.maximum(2 * rel**2 - 2 * dot, 1e-8))
gain = (k_final_sq - k**2) / 2
born = 4 / (q_mc**2 * eps(q_mc, 0.0).real) ** 2
state_density = 2 * 4 * pi * k**2 / (2 * pi) ** 3 * (kF - k_low)
rate = state_density * rel * 4 * pi * born * (k_final_sq > kF**2)
number_mc = rate.mean() / v
S_mc = (rate * gain).mean() / v
upper_half_mc = rate[gain > 0.5 * W].sum() / rate.sum()
assert abs(number_mc / number - 1) < 0.02
assert abs(S_mc / S - 1) < 0.02
assert abs(upper_half_mc - upper_half) < 0.01
assert gain[k_final_sq > kF**2].max() < W * (1 + 1e-9)

# ---- finite ion mass ----
mu = M / (1 + M)
W_recoil = 2 * mu * (v + kF) * (v - mu * (v + kF) / M)
electron_after = ((1 - M) * (-kF) + 2 * M * v) / (1 + M)
W_collision = electron_after**2 / 2 - EF
assert abs(W_recoil / W_collision - 1) < 1e-8
assert W_recoil < W

# ---- rough size of the Born error at fixed screening: Yukawa phase shifts ----
kappa = np.sqrt(4 * kF / pi)


def transport_exact(strength):
    """Potential strength*exp(-kappa r)/r at the Fermi wave number."""
    r0, r1 = 1e-4, 18.0 / kappa
    shifts = []
    for l in range(9):
        def radial(r, y):
            pot = strength * np.exp(-kappa * r) / r
            return [y[1], (l * (l + 1) / r**2 + 2 * pot - kF**2) * y[0]]
        start = [1.0, (l + 1) / r0 + strength / (l + 1)]
        end = solve_ivp(radial, (r0, r1), start, method="DOP853",
                        rtol=1e-10, atol=1e-12).y[:, -1]
        x = kF * r1
        j, y = spherical_jn(l, x), spherical_yn(l, x)
        dj = kF * (j + x * spherical_jn(l, x, True))
        dy = kF * (y + x * spherical_yn(l, x, True))
        shifts.append(np.arctan((end[1] * x * j - end[0] * dj)
                                / (end[1] * x * y - end[0] * dy)))
    d = np.array(shifts)
    weights = np.arange(1, len(d))
    return 4 * pi / kF**2 * np.sum(weights * np.sin(d[:-1] - d[1:]) ** 2)


born_unit = 4 * pi / kF**4 * quad(
    lambda q: q**3 / (q**2 + kappa**2) ** 2, 0, 2 * kF)[0]
weak = (transport_exact(0.02) + transport_exact(-0.02)) / (2 * 0.02**2 * born_unit)
assert abs(weak - 1) < 0.01
ratio_attractive = transport_exact(-1.0) / born_unit
ratio_repulsive = transport_exact(1.0) / born_unit

# ---- other neglected effects ----
kT_eV = sc.k * temperature_K / sc.e
EF_eV, W_eV = EF * hartree_eV, W * hartree_eV
thermal_shift = (np.sqrt(1 + kT_eV / EF_eV) + beta) / (1 + beta) - 1
G_nm = np.sqrt(3) * 2 * pi / lattice_nm
umklapp_eV = G_nm * bohr_nm * v * hartree_eV
neighbour_nm = lattice_nm / np.sqrt(2)
broadening_eV = v * bohr_nm / neighbour_nm * hartree_eV
S_eV_nm = S * hartree_eV / bohr_nm


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("lattice constant (rough)", lattice_nm, "nm")
show("free electrons per atom", electrons_per_atom)
show("ion mass", ion_mass_u, "u")
show("speed ratio beta", beta)
show("electron density", density_nm3, "nm^-3")
show("Fermi wave number", kF / bohr_nm, "nm^-1")
show("Fermi energy", EF_eV, "eV")
show("Fermi speed", kF * speed_au, "m/s")
show("ion speed", v * speed_au, "m/s")
show("ion kinetic energy", M * v**2 / 2 * hartree_eV, "eV")
show("largest wave number transfer", 2 * (kF + v) / bohr_nm, "nm^-1")
show("leading bound 4 beta E_F", 4 * beta * EF_eV, "eV")
show("full bound W", W_eV, "eV")
show("full bound W / E_F", W / EF, "", ".5f")
for b, value in searched.items():
    show(f"searched maximum / E_F at beta={b}", value / EF, "", ".5f")
show("strong-barrier height", barrier * hartree_eV, "eV")
show("strong-barrier energy gain / E_F", barrier_gain / EF, "", ".5f")
show("smallest Re eps on the grid, slow ion", slow_min)
show("smallest Re eps on the grid, ion at 3 v_F", fast_min)
show("quanta per path, unit charge", number / bohr_nm, "nm^-1")
show("same, Monte Carlo", number_mc / bohr_nm, "nm^-1")
show("stopping power, unit charge", S_eV_nm, "eV/nm")
show("same, low-speed formula", S_low * hartree_eV / bohr_nm, "eV/nm")
show("same, Monte Carlo", S_mc * hartree_eV / bohr_nm, "eV/nm")
show("stopping ratio when speed doubles", speed_ratio)
show("mean quantum", mean_quantum * hartree_eV, "eV")
show("mean quantum / W", mean_quantum / W)
show("fraction of quanta above W/2", 100 * upper_half, "%")
show("same, Monte Carlo", 100 * upper_half_mc, "%")
show("fraction of quanta above 0.9 W", 100 * upper_tenth, "%")
show("path with mean electronic loss W, unit charge", W_eV / S_eV_nm, "nm")
show("temperature", temperature_K, "K")
show("thermal energy kT", kT_eV, "eV")
show("edge shift for electron at E_F+kT", 100 * thermal_shift, "%")
show("edge shift from ion recoil", 100 * (W_recoil / W - 1), "%")
show("shortest reciprocal vector", G_nm, "nm^-1")
show("extra quantum hbar G v", umklapp_eV, "eV")
show("extra quantum / W", umklapp_eV / W_eV)
show("nearest-neighbour distance", neighbour_nm, "nm")
show("broadening hbar v / distance", broadening_eV, "eV")
show("broadening / W", broadening_eV / W_eV)
show("coupling e^2/(hbar v_F), unit charge", 1 / kF)
show("Yukawa exact/Born, weak charge", weak)
show("Yukawa exact/Born, attractive unit", ratio_attractive)
show("Yukawa exact/Born, repulsive unit", ratio_repulsive)
print("all assertions hold")
```

It prints:

```
lattice constant (rough): 0.495 nm
free electrons per atom: 4
ion mass: 207.2 u
speed ratio beta: 0.01
electron density: 131.9 nm^-3
Fermi wave number: 15.75 nm^-1
Fermi energy: 9.449 eV
Fermi speed: 1.823e+06 m/s
ion speed: 1.823e+04 m/s
ion kinetic energy: 356.9 eV
largest wave number transfer: 31.81 nm^-1
leading bound 4 beta E_F: 0.378 eV
full bound W: 0.3818 eV
full bound W / E_F: 0.04040
searched maximum / E_F at beta=0.01: 0.04040
searched maximum / E_F at beta=0.1: 0.44000
searched maximum / E_F at beta=0.3: 1.56000
strong-barrier height: 81.63 eV
strong-barrier energy gain / E_F: 0.04040
smallest Re eps on the grid, slow ion: 1.008
smallest Re eps on the grid, ion at 3 v_F: -2.412e+04
quanta per path, unit charge: 3.855 nm^-1
same, Monte Carlo: 3.854 nm^-1
stopping power, unit charge: 0.6077 eV/nm
same, low-speed formula: 0.6077 eV/nm
same, Monte Carlo: 0.6071 eV/nm
stopping ratio when speed doubles: 2.001
mean quantum: 0.1576 eV
mean quantum / W: 0.4129
fraction of quanta above W/2: 33.77 %
same, Monte Carlo: 33.63 %
fraction of quanta above 0.9 W: 1.097 %
path with mean electronic loss W, unit charge: 0.6282 nm
temperature: 300 K
thermal energy kT: 0.02585 eV
edge shift for electron at E_F+kT: 0.1353 %
edge shift from ion recoil: -0.02701 %
shortest reciprocal vector: 21.99 nm^-1
extra quantum hbar G v: 0.2638 eV
extra quantum / W: 0.6911
nearest-neighbour distance: 0.35 nm
broadening hbar v / distance: 0.03429 eV
broadening / W: 0.08981
coupling e^2/(hbar v_F), unit charge: 1.2
Yukawa exact/Born, weak charge: 1
Yukawa exact/Born, attractive unit: 1.781
Yukawa exact/Born, repulsive unit: 0.42
all assertions hold
```
